Rayleigh Distribution of Disorder-Induced Valley Splitting in Si/SiGe Dots

The coupling between two valleys is a complex number Δ, and shifting the origin along the growth axis changes its phase without changing any energy. The splitting can therefore depend on |Δ| alone. Suppose that disorder makes Δ random with zero mean and no preferred phase, and that σ² = E|Δ|², with E|…| or E[…] denoting an average over alloys, is the one scale of its distribution. Dimensions then require the density of the splitting E_v to have the form

p(E) = f(E/σ)/σ.

The two-dimensional plane of Δ fixes the behaviour at small E. A splitting below E means that Δ lies in a disc around the origin of the complex plane. If the density of Δ is finite and nonzero there, the probability grows as the disc's area, as E², and p(E) is linear in E. The remaining shape follows once Δ is Gaussian: the exponent must be quadratic in Δ, and the one quadratic form without a preferred phase is |Δ|². The result is

p(E) = [E/(2σ²)] exp[−E²/(4σ²)], E ≥ 0.

This is the Rayleigh distribution. The derivation below supplies its factors, finds σ from the alloy, and establishes when the mean vanishes and the phase is isotropic, since disorder by itself guarantees neither.

Consider an electron in a strained Si quantum well grown along z, with valleys at ±k0. In the lowest subband and lowest lateral orbital, the two valley states are e^{ik0z}Ψ and e^{−ik0z}Ψ, with a common real envelope Ψ. In this pair the Hamiltonian is

H = [[ε, Δ], [Δ*, ε]].

The diagonal elements are equal because a local potential has the same average in both states. The condition det(H − λ) = 0 reads (ε − λ)² = |Δ|², so λ = ε ± |Δ| and

E_v = 2|Δ|.

The factor 2 matters below: a splitting E corresponds to a radius r = E/2 in the plane of Δ.

Now let each atomic site j hold Ge (n_j = 1) with probability x, or Si (n_j = 0), independently of the others. The band edge shifts by v per unit Ge fraction. Since diamond has eight atoms in a cube of side a0, each site occupies a0³/8, and a Ge atom is represented by the local potential v(a0³/8)δ(r − r_j), where this δ is the Dirac function. Its average over a uniform alloy is vx, as required. The lattice-periodic part of the Bloch functions is replaced by one at every site; a common complex factor would rescale σ and rotate the phase of the coupling.

Write |Ψ|² = |φ(x,y)|² ψ(z)². A (001) layer has area a0²/2 per atom, and layers are spaced by d = a0/4, so a0³/8 = (a0²/2)d. Define

w_j = (a0²/2)|φ(r_j)|², P_l = d ψ(z_l)².

Both sets of weights sum to one, up to the small error of replacing an integral by a lattice sum. The matrix element between the valley states carries the phase e^{−2ik0z}. Splitting n into its mean and its fluctuation gives Δ = Δ0 + δ, with

δ = v Σ_l P_l e^{−2ik0z_l} Σ_j w_j (n_jl − x_l).

The average composition and the applied field produce the deterministic part

Δ0 = Σ_l P_l U_l e^{−2ik0z_l},

where U_l is the average potential on layer l. The mean of δ is zero by definition. The Rayleigh law needs the further condition |Δ0| ≪ σ.

For the variance, set c_jl = v w_j P_l e^{−2ik0z_l}. Different sites are independent, so cross terms vanish, and each occupation has variance x_l(1−x_l). The phases cancel in |c_jl|², leaving

σ² = E|δ|² = v² S Σ_l P_l² x_l(1−x_l), S = Σ_j w_j².

For a circular harmonic dot, |φ|² = exp(−r²/ℓ²)/(πℓ²), with ℓ² = ħ/(m_t ω), where m_t is the transverse mass and ħω the orbital energy. When ℓ ≫ a0, a sum over sites is an integral divided by the area per site:

S ≈ (a0²/2) ∫|φ|⁴ d²r
= (a0²/2) · [1/(π²ℓ⁴)] · (πℓ²/2)
= a0²/(4πℓ²).

Thus σ is proportional to v/ℓ at a fixed vertical profile. A larger dot averages over more atoms and has a smaller random coupling.

Isotropy concerns a different average, E[δ²], in which the phases do not cancel:

E[δ²] = v² S Σ_l P_l² x_l(1−x_l) e^{−4ik0z_l}.

Define κ = |E[δ²]|/σ². Rotate the complex plane so that E[δ²] is real and positive, and write δ = X + iY. Then E[X²] + E[Y²] = σ², E[X²] − E[Y²] = κσ² and E[XY] = 0, so that

E[X²] = σ²(1+κ)/2, E[Y²] = σ²(1−κ)/2.

Isotropy of a Gaussian coupling means κ = 0. To see why κ is small in a well, put f_l = P_l² x_l(1−x_l) and let θ = 4k0d be the phase advance per layer. Multiply the sum F = Σ_l f_l e^{−iθl} by 1 − e^{−iθ} and relabel the shifted term:

(1 − e^{−iθ})F = Σ_l (f_l − f_{l−1}) e^{−iθl}.

Since |1 − e^{−iθ}| = 2|sin(θ/2)|,

|F| ≤ Σ_l |f_l − f_{l−1}| / (2|sin(θ/2)|).

If f rises once and falls once, the numerator is twice its maximum, whereas σ² contains the sum of f over all layers. Hence κ is at most of the order of one over the number of layers occupied, unless sin(θ/2) is small. This is a bound, and a smooth profile can lie far below it.

The exception is instructive. With k0 = 2π/a0, at the zone boundary, θ = 2π and the bound is useless. The phases 2k0d then advance by π per layer, every site amplitude is plus or minus a common phase factor, and δ lies on a line. This gives κ = 1 however many atoms take part. Isotropy therefore comes from the position of the valleys inside the zone, together with a profile extended over many layers. The number of atoms alone does not supply it.

The number of atoms supplies the Gaussian shape. Let t be a complex parameter, and take the characteristic function χ(t) = E[exp(i Re(t*δ))]. Independence makes it a product over sites. For one site put a = Re(t*c), V = x(1−x) and y = n − x. As E[y] = 0 and E[y²] = V, expansion of the exponential gives

ln E[e^{iay}] = −a²V/2 + O(|a|³V),

where the remainder uses |y| ≤ 1. Next,

a² = |t|²|c|²/2 + Re(t*²c²)/2.

Summation over the sites yields

ln χ(t) = −σ²|t|²/4 − Re(t*²E[δ²])/4 + remainder.

The relevant range is |t| of order 1/σ. There the remainder is at most of order Σ V|c|³/σ³ ≤ max|c|/σ, because ΣV|c|² = σ². It vanishes when no single site contributes appreciably to the total. With κ = 0 as well, χ = exp[−σ²(t_x² + t_y²)/4], where t = t_x + it_y. This is the characteristic function of two independent Gaussian components, each of variance σ²/2.

The fourth moment measures the departure from this limit. In E|δ|⁴ = Σ c_i c_j* c_k c_m* E[y_i y_j y_k y_m], surviving terms have indices equal in pairs or all equal. The pairings (ij)(km) and (im)(jk) each give σ⁴, and (ik)(jm) gives κ²σ⁴. These three products count the all-equal term as 3V²|c|⁴, while its true value is E[y⁴]|c|⁴. For a two-valued occupation E[y⁴] = V[(1−x)³ + x³] = V(1−3V), so

E|δ|⁴ = (2 + κ²)σ⁴ + Σ|c|⁴ V(1−6V).

Divided by σ⁴, the last sum falls as the inverse of the number of comparable sites. It also vanishes at V = 1/6 for any number of sites, so a small value alone does not establish the Gaussian limit; a small max|c|/σ does.

With Δ0 = 0 and κ = 0, the joint density of the two components is the product of two Gaussians of variance σ²/2:

[1/√(πσ²)]² exp[−(X²+Y²)/σ²] = exp(−|Δ|²/σ²)/(πσ²).

In polar coordinates dX dY = r dr dϑ. The integrand does not depend on ϑ, so the angular integral is 2π and

p_r(r) = (2r/σ²) exp(−r²/σ²).

Finally E = 2r, so p(E) = p_r(E/2)·(1/2). The factor 2r becomes E, the Jacobian contributes 1/2, and r² becomes E²/4, which gives the density stated at the start. Integration from zero gives

P(E_v < E) = 1 − exp[−E²/(4σ²)].

It follows that s = E_v²/(4σ²) has density e^{−s}. Since E_v = 2σ√s, the mean is 2σΓ(3/2) = √π σ, the root-mean-square value is 2σ, and setting e^{−s} = 1/2 gives the median 2σ√(ln 2). The derivative of p is proportional to 1 − E²/(2σ²), so the mode is √2 σ. The variance is 4σ² − πσ², and the standard deviation relative to the mean is √(4/π − 1) ≈ 0.52. Within this law a larger σ stretches the distribution but does not narrow its relative spread.

For E ≪ 2σ the cumulative probability becomes E²/(4σ²). Two real numbers, the components of Δ, must both be small for the splitting to be small. In the zone-boundary case one of them is absent: E_v = 2|X| with E[X²] = σ², and the density is half-normal,

p(E) = exp[−E²/(8σ²)]/(√(2π) σ).

It is finite at E = 0, so small splittings have a probability linear in E. The ratio of mean to root-mean-square value is √(2/π) ≈ 0.798, compared with √π/2 ≈ 0.886 for the Rayleigh law.

A second departure is a nonzero deterministic coupling. Let m = |Δ0| and κ = 0. The Gaussian is now centred at distance m from the origin, and its exponent is −(r² + m² − 2rm cos ϑ)/σ². The angular integral of exp(2rm cos ϑ/σ²) is 2πI₀(2rm/σ²), where I₀ is the modified Bessel function. Setting r = E/2 as before gives the Rice distribution,

p(E) = [E/(2σ²)] exp[−(E²/4 + m²)/σ²] I₀(Em/σ²).

As m → 0, I₀ → 1 and the Rayleigh law returns. For m ≫ σ the fluctuation along Δ0 dominates, E_v ≈ 2m + 2X, and the splitting is nearly Gaussian about 2m with variance 4(σ²/2) = 2σ². At small E the density remains linear, with its slope multiplied by exp(−m²/σ²). If κ is also nonzero and the mean lies along the major axis, multiplying the density at the origin by the disc area πr² gives

P(|Δ| < r) ≈ r² exp{−m²/[σ²(1+κ)]}/[σ²√(1−κ²)].

This holds when the density varies little across the disc. At κ = 1 the density is confined to a line and the area argument fails.

For a numerical case take a 10 nm well containing 5% Ge between barriers with 30% Ge. The composition follows logistic steps 1/(1+e^{s/τ}) with τ = 0.25 nm, s being the distance from the interface; the change from 10% to 90% of a step takes 2τ ln 9 ≈ 1.1 nm. The vertical field is 0.03 MV/cm, ħω = 2 meV, v = 0.50 eV, k0 = 0.84·2π/a0 and a0 = 0.543 nm. The longitudinal and transverse masses are 0.92 and 0.19 electron masses. The transverse mass gives ℓ = 14.16 nm, and therefore

S = (0.543)²/[4π(14.16)²] = 1.170×10⁻⁴.

The explicit sum over the sites of one layer agrees with this to the digits shown. An effective-mass solution for the vertical envelope gives ΣP_l²x_l(1−x_l) = 1.135×10⁻³. Hence

σ = 0.50 eV × √(1.170×10⁻⁴ × 1.135×10⁻³) ≈ 182 μeV.

The mode is √2 × 182 ≈ 258 μeV, the median 303 μeV, the mean 323 μeV (0.323 meV), and the root-mean-square value 364 μeV.

These values can be tested without assuming a two-state valley Hamiltonian. A chain of atomic layers with hopping t1 to the next layer and t2 to the one after has the band

E(k) = 2t1 cos(kd) + 2t2 cos(2kd).

The condition E′(k0) = 0 gives cos(k0d) = −t1/(4t2). Inserting this in the second derivative gives E″(k0) = 8t2d² sin²(k0d), which is set equal to ħ²/m_l, with m_l the longitudinal mass. Thus k0 and m_l determine both hoppings. The sites of each layer were grouped into narrow rings, Ge counts were drawn from binomial distributions, and their weighted average set the energy of the layer. The difference between the two lowest eigenvalues is then the splitting.

For 4000 such alloys the mean splitting is 325 μeV and the median 306 μeV. The expected sampling error of the mean is 0.52 × 323/√4000 ≈ 2.7 μeV, so the difference of 2 μeV from the formula is not significant. The largest distance between the sampled cumulative distribution and the Rayleigh curve, with σ taken from the formula and not fitted, is 0.014. Alloy by alloy, the chain splitting differs from 2|δ| by a root-mean-square amount of 1.8% of the mean. When the valleys of the chain are moved to the zone boundary, with m_l and the alloy statistics unchanged, the ratio of mean to root-mean-square splitting falls from 0.888 to 0.803. The respective predictions are 0.886 and 0.798. The change of law with valley position is thus seen in the eigenvalues themselves.

The three conditions can be read separately for this well. The profile sum gives κ = 1.3×10⁻⁴, and the finite-site term in E|δ|⁴/σ⁴ is 1.1×10⁻⁴. The largest lateral weight is a0²/(2πℓ²) = 2S and the largest P_l is about 0.033, so max|c|/σ ≈ 2vS × 0.033/σ ≈ 0.02. Isotropy and the Gaussian limit are both well satisfied. Diagonalizing the chain with the average composition gives a deterministic splitting below 0.01 μeV, which is negligible.

The last result depends strongly on the interfaces. Replacing them by abrupt steps, with well width and field held fixed, gives a deterministic splitting of 427 μeV, larger than the mean disorder splitting. Then m = 427/2 ≈ 214 μeV and, if σ is kept at its smooth-interface value,

exp(−m²/σ²) = exp[−(214/182)²] ≈ 0.25.

The probability of very small splittings falls to a quarter of the Rayleigh value, and the full distribution is that of Rice. For this well and dot size, disorder alone therefore does not ensure the Rayleigh law: the interfaces must also be smooth enough to keep |Δ0| well below σ. A smaller dot has a larger σ and tolerates a larger |Δ0|.

For a spin qubit the low end of the distribution matters. With g = 2 and a field of 1 T, the Zeeman energy is 116 μeV. When E_v equals this energy, the upper spin state of the lower valley meets the lower spin state of the upper valley, and spin–orbit coupling can mix them. The probability that E_v lies below the Zeeman energy is

1 − exp[−(115.8)²/(4×182.2²)] = 1 − exp(−0.101) ≈ 0.096.

The sampled fraction is 0.093. For N independent dots with the same σ, the probability that all splittings exceed a threshold E* is

Y = exp[−N E*²/(4σ²)].

Ten dots give exp(−1.01) ≈ 0.36, although the mean splitting is nearly three times the threshold. Solving for σ shows what a required yield Y demands:

σ ≥ E* √N / [2√(−ln Y)].

This rule assumes independent dots, a vanishing deterministic coupling and an isotropic random one. At fixed yield the required σ grows as √N.

The temperature enters through the same linear density. The upper valley has thermal occupation 1/(1+e^{E/kT}). For kT ≪ σ the exponential factor in p(E) may be set to one, and with u = E/kT the average occupation is

[(kT)²/(2σ²)] ∫₀^∞ u du/(1+e^u) = π²(kT)²/(24σ²),

because the integral equals π²/12. At 0.1 K, kT = 8.6 μeV and the average is 9×10⁻⁴. It comes mainly from the few dots whose splitting is comparable with kT.

States outside the two-valley pair limit the accuracy of the formula within this model. The next subband lies 13.9 meV higher, and mixing with it by the disorder is one part of the 1.8% difference found above. Another part remains when the disorder is weak, because the valley states of the chain are not exactly e^{±ik0z}Ψ. Lateral excitations are absent from the chain. For the first excited orbital along x, the product of ground and excited wavefunctions squared is |φ|⁴(2x²/ℓ²). The normalized weight |φ|⁴ gives a mean x² of ℓ²/4, so the intervalley coupling to this orbital has variance σ²/2. The intravalley coupling to it by the same alloy disorder has the same variance, because the valley phases cancel in |c_jl|². Call the intravalley coupling a and the intervalley coupling b. In second order each orbital changes Δ by −2ab/ħω, where the factor 2 counts the two paths, through the excited state of either valley. The product ab has root-mean-square size σ²/2 and a random phase, so its component along Δ is smaller by √2. Two independent orbitals restore this factor, and |Δ| changes by σ²/ħω ≈ 17 μeV, the value listed in the output. The splitting changes by twice as much, about 33 μeV or 10% of its mean. Because a is as often positive as negative, this change averages to zero over alloys at this order: it alters individual dots more than the mean. Higher orbitals add to it, so the figure is an estimate of scale and not a complete correction. Escape from the well is negligible: for a barrier φ_b = 109 meV falling linearly in a field of force F, the tunnelling exponent is

(2/ħ)∫√[2m_l(φ_b − Fs)] ds = 4√(2m_l) φ_b^{3/2}/(3ħF) ≈ 79,

provided that the barrier layer extends at least φ_b/F ≈ 36 nm.

The parameters are rough values for gate-defined Si/SiGe spin-qubit dots. The 5% Ge in the well is a deliberate addition; conventional wells are nominally pure Si, and their measured splittings are roughly tens to a few hundred μeV. The calculated mean belongs to the Ge-containing model and is not a prediction for a particular device. One uncertain input is v, which treats the intervalley strength of a Ge atom as equal to its band-edge shift. At a fixed envelope, a 20% change in v changes σ and every characteristic splitting by 20%. Real interfaces may also be sharper than assumed, and the abrupt limit above shows that this can change the law itself. Atomic steps, correlated Ge positions and in-plane shear strain are outside the model, and their effect has not been sized here. Shear strain couples the valleys across the zone boundary at the wavevector 2(2π/a0 − k0), a wavelength of about 1.7 nm, which an interface 1 nm wide suppresses far less than the 2k0 component. The deterministic splitting below 0.01 μeV is therefore a property of the chain without shear, and a real smooth well can have a much larger one. The numerical output below lists the values for this example.

Values computed for the example and the checks

```
lattice constant a0 = 0.543 nm; layer spacing = 0.1358 nm
valley position k0 = 0.84 x 2pi/a0 = 9.720 1/nm
masses: longitudinal 0.92, transverse 0.19 m_e
band-edge shift v = 0.50 eV per unit Ge fraction
Ge fraction: well 0.05, barrier 0.30
well width = 10.0 nm; tau = 0.25 nm
vertical field = 0.030 MV/cm
lateral orbital energy = 2.00 meV
lateral radius ell = 14.16 nm
S: lattice sum = 1.1701e-04, formula = 1.1701e-04
sum of P_l^2 x_l(1-x_l) = 1.1349e-03
sigma = 182.2 micro-eV
mode of E_v = 257.7 micro-eV
median of E_v = 303.4 micro-eV
mean of E_v = 322.9 micro-eV = 0.323 meV
rms of E_v = 364.4 micro-eV
number of diagonalized alloys = 4000
chain mean of E_v = 324.8 micro-eV
chain median of E_v = 305.7 micro-eV
largest CDF distance, chain to Rayleigh = 0.0143
rms (chain - 2|delta|)/mean = 0.0183
mean/rms: chain 0.8878, Rayleigh 0.8862
mean/rms, zone-boundary valleys: chain 0.8029, half-normal 0.7979
Zeeman energy at 1.0 T, g = 2.0: 115.8 micro-eV
P(E_v < Zeeman): formula 0.0960, chain 0.0930
small-splitting estimate of it = 0.1009
P(all 10 dots above Zeeman) = 0.3645
anisotropy kappa: profile sum 1.28e-04, sample 0.0145
finite-site term in E|delta|^4/sigma^4 = 1.14e-04
deterministic E_v, smooth interfaces = 0.0045 micro-eV
deterministic E_v, abrupt interfaces = 427.1 micro-eV
small-splitting suppression, abrupt = 0.2531
subband spacing = 13.93 meV
lateral orbital mixing, order of = 16.6 micro-eV
barrier seen by electron = 109.2 meV
WKB tunnelling exponent out of well = 78.8
kT at 0.1 K = 8.62 micro-eV
mean thermal upper-valley occupation = 9.16e-04
```
